# Coupled plasmon and longitudinal phonon modes in n-type gallium arsenide

## Question

An n-type gallium arsenide layer has electron effective mass \(m^*=0.067\,m_0\), electronic permittivity \(\varepsilon_\infty=10.9\) and longitudinal optical phonon energy \(E_L=36\) meV. The permittivity \(\varepsilon_\infty\) contains the response of the bound electrons only. Where the static permittivity of the undoped crystal is needed, take the rough value \(\varepsilon_s=12.9\).

In parts (a) to (e) the wave vector tends to zero, the conduction band is parabolic, and there is no damping. Energies and angular frequencies are related by \(E=\hbar\omega\), with the same subscript on both.

## (a) The field that couples ions and electrons

**Write the equations of motion for longitudinal vibration of the ions and the conduction electrons. Relate the transverse phonon energy \(E_T\) to \(E_L\).**

Let \(u\) be the displacement of the positive ions relative to the negative ones, \(N\) the density of ion pairs, \(M\) their reduced mass and \(Ze\) their effective charge. Let \(x\) be the displacement of the conduction electrons, of density \(n\) and charge \(-e\). The polarization carried by these two motions is

\[
P=NZe\,u-ne\,x .
\]

The bound electrons add \(\varepsilon_0(\varepsilon_\infty-1)F\), where \(F\) is the macroscopic field, so the displacement field is \(D=\varepsilon_0\varepsilon_\infty F+P\). In a longitudinal wave without external charge, \(D\) has zero divergence and is parallel to the wave vector. It therefore vanishes, and

\[
F=-\frac{P}{\varepsilon_0\varepsilon_\infty}=\frac{ne\,x-NZe\,u}{\varepsilon_0\varepsilon_\infty}.
\]

The equations of motion are

\[
M\ddot u=-M\omega_T^2u+ZeF,\qquad m^*\ddot x=-eF .
\]

Here \(\omega_T\) is the ion frequency when \(F=0\), which is the case for a transverse phonon if retardation is neglected.

The charge \(Z\) follows from the static response of the undoped crystal. A constant field gives \(u=ZeF/(M\omega_T^2)\), and the ionic polarization \(NZeu\) must equal \(\varepsilon_0(\varepsilon_s-\varepsilon_\infty)F\). Hence

\[
\frac{NZ^2e^2}{\varepsilon_0M}=(\varepsilon_s-\varepsilon_\infty)\,\omega_T^2 .
\]

For longitudinal vibration with \(n=0\), the field is \(F=-NZeu/(\varepsilon_0\varepsilon_\infty)\). Inserting it in the ion equation gives

\[
\omega_L^2=\omega_T^2+\frac{NZ^2e^2}{\varepsilon_0\varepsilon_\infty M}
=\omega_T^2\left(1+\frac{\varepsilon_s-\varepsilon_\infty}{\varepsilon_\infty}\right)
=\omega_T^2\,\frac{\varepsilon_s}{\varepsilon_\infty}.
\]

Therefore

\[
E_T=E_L\sqrt{\frac{\varepsilon_\infty}{\varepsilon_s}}=36\sqrt{\frac{10.9}{12.9}}=33.09\ \text{meV}.
\]

## (b) The crossing density

**Find the density \(n_c\) at which the plasmon, with the ions held fixed, has the energy of the longitudinal phonon.**

With \(u=0\), the field is \(F=nex/(\varepsilon_0\varepsilon_\infty)\). The electron equation becomes

\[
\ddot x=-\omega_p^2x,\qquad \omega_p^2=\frac{ne^2}{\varepsilon_0\varepsilon_\infty m^*}.
\]

The permittivity here is \(\varepsilon_\infty\), because fixed ions cannot screen. Setting \(\omega_p=E_L/\hbar\) and solving for the density,

\[
n_c=\frac{\varepsilon_0\varepsilon_\infty m^*}{e^2}\left(\frac{E_L}{\hbar}\right)^2 .
\]

In SI units,

\[
n_c=\frac{(8.854\times10^{-12})(10.9)(0.067\times9.109\times10^{-31})}{(1.602\times10^{-19})^2}
\left(\frac{0.036\times1.602\times10^{-19}}{1.0546\times10^{-34}}\right)^2 ,
\]

which is \(6.86\times10^{17}\ \text{cm}^{-3}\) after conversion from \(\text{m}^{-3}\).

This is a crossing of two uncoupled energies. The three data used here do not fix the coupled modes: those also depend on the strength of the ionic polarization, supplied by \(\varepsilon_s\) or equivalently by \(E_T\).

## (c) The mode equation

**Derive the equation for the coupled mode energies at any density.**

Insert the full field of part (a) in both equations of motion:

\[
\ddot u=-\omega_L^2u+\frac{Zne^2}{\varepsilon_0\varepsilon_\infty M}\,x,\qquad
\ddot x=-\omega_p^2x+\frac{NZe^2}{\varepsilon_0\varepsilon_\infty m^*}\,u .
\]

The two coupling coefficients differ, but they become equal in the mass-weighted coordinates \(U=\sqrt{NM}\,u\) and \(X=\sqrt{nm^*}\,x\):

\[
\ddot U=-\omega_L^2U+\kappa X,\qquad \ddot X=-\omega_p^2X+\kappa U,\qquad
\kappa=\frac{Ze^2}{\varepsilon_0\varepsilon_\infty}\sqrt{\frac{Nn}{Mm^*}} .
\]

The square of \(\kappa\) separates into two factors already known:

\[
\kappa^2=\frac{NZ^2e^2}{\varepsilon_0\varepsilon_\infty M}\;\frac{ne^2}{\varepsilon_0\varepsilon_\infty m^*}
=(\omega_L^2-\omega_T^2)\,\omega_p^2 .
\]

For motion proportional to \(e^{-i\omega t}\),

\[
(\omega_L^2-\omega^2)U=\kappa X,\qquad(\omega_p^2-\omega^2)X=\kappa U .
\]

A nonzero solution requires \((\omega_L^2-\omega^2)(\omega_p^2-\omega^2)=\kappa^2\). On expansion, the term \(\omega_L^2\omega_p^2\) cancels against the same term in \(\kappa^2\). In energy units this leaves

\[
E^4-(E_L^2+E_p^2)E^2+E_p^2E_T^2=0 ,
\]

\[
E_\pm^2=\tfrac12\left[E_L^2+E_p^2\pm\sqrt{(E_L^2+E_p^2)^2-4E_p^2E_T^2}\right].
\]

The total permittivity gives the same equation. Its ionic and bound-electron parts combine as

\[
\varepsilon_\infty+\frac{(\varepsilon_s-\varepsilon_\infty)E_T^2}{E_T^2-E^2}
=\varepsilon_\infty\frac{E_L^2-E^2}{E_T^2-E^2},
\]

because \(\varepsilon_sE_T^2=\varepsilon_\infty E_L^2\). The free electrons add \(-\varepsilon_\infty E_p^2/E^2\). The sum vanishes when

\[
E^2(E_L^2-E^2)=E_p^2(E_T^2-E^2),
\]

which is the mode equation again.

## (d) Both modes at the crossing density

**Evaluate both modes at \(n_c\), and describe the motion in each.**

With \(E_p=E_L\), the square root in part (c) is \(\sqrt{4E_L^4-4E_L^2E_T^2}=2E_L\sqrt{E_L^2-E_T^2}\). Since \(E_T^2/E_L^2=\varepsilon_\infty/\varepsilon_s\),

\[
E_\pm=E_L\sqrt{1\pm\sqrt{1-\varepsilon_\infty/\varepsilon_s}} .
\]

The inner root is \(\sqrt{1-10.9/12.9}=0.3937\), so

\[
E_-=36\sqrt{1-0.3937}=28.0\ \text{meV}\quad(226\ \text{cm}^{-1}),
\]
\[
E_+=36\sqrt{1+0.3937}=42.5\ \text{meV}\quad(343\ \text{cm}^{-1}).
\]

At the crossing \(\omega_\pm^2=\omega_L^2\pm\kappa\). The first amplitude equation then gives \(X=U\) in the lower mode and \(X=-U\) in the upper. The kinetic energy density is \(\tfrac12(\dot U^2+\dot X^2)\), so in each mode half of it belongs to the electrons and half to the ions.

The reason for the energy difference appears in the polarization. With the definitions above,

\[
P=\sqrt{\varepsilon_0\varepsilon_\infty}\left[\sqrt{\omega_L^2-\omega_T^2}\;U-\omega_pX\right].
\]

For \(X=U\) the two contributions partly cancel. For \(X=-U\) they add, and the larger field gives a stronger restoring force.

The added input matters at the level of a few tenths of a meV. With \(E_L\) and \(\varepsilon_\infty\) held fixed, \(\varepsilon_s=12.7\) gives 28.4 and 42.2 meV, while \(\varepsilon_s=13.1\) gives 27.7 and 42.7 meV. The crossing density does not change.

## (e) Least splitting and limiting densities

**Is the splitting \(E_+-E_-\) smallest at \(n_c\)? What do the modes become at low and high density?**

The mode equation gives the sum \(E_+^2+E_-^2=E_L^2+E_p^2\) and the product \(E_+E_-=E_pE_T\). Therefore

\[
(E_+-E_-)^2=E_L^2+E_p^2-2E_pE_T=(E_p-E_T)^2+E_L^2-E_T^2 .
\]

The minimum lies at \(E_p=E_T\), not at \(E_p=E_L\). Because \(E_p^2\) is proportional to density, it occurs at

\[
n=n_c\frac{E_T^2}{E_L^2}=n_c\frac{\varepsilon_\infty}{\varepsilon_s}=5.80\times10^{17}\ \text{cm}^{-3}.
\]

The least splitting is \(\sqrt{E_L^2-E_T^2}=14.17\) meV, compared with 14.47 meV at \(n_c\). It is greater than zero, so the coupled modes do not cross.

At low density \(E_+\to E_L\), and the product rule gives

\[
E_-=\frac{E_pE_T}{E_+}\to E_p\sqrt{\frac{\varepsilon_\infty}{\varepsilon_s}} .
\]

The lower mode is then a slow plasmon screened by the full static permittivity, because the ions follow it. At high density \(E_+\to E_p\) and \(E_-\to E_T\): the electrons cancel the field of the ions, and the extra longitudinal restoring force disappears.

The electron share \(f\) of the kinetic energy follows from \(X/U=(\omega_L^2-\omega^2)/\kappa\). Using \(\kappa^2=(\omega_L^2-\omega^2)(\omega_p^2-\omega^2)\),

\[
f=\frac{X^2}{U^2+X^2}=\frac{\omega_L^2-\omega^2}{\omega_L^2+\omega_p^2-2\omega^2},\qquad
f_+=\frac{E_+^2-E_L^2}{E_+^2-E_-^2}.
\]

The last form uses the sum rule for \(E_\pm^2\).

| \(n\) (cm⁻³) | \(E_p\) (meV) | \(E_-\) (meV) | \(E_+\) (meV) | \(f_+\) |
|---|---|---|---|---|
| \(1.0\times10^{17}\) | 13.7 | 12.5 | 36.5 | 0.03 |
| \(3.0\times10^{17}\) | 23.8 | 20.8 | 37.8 | 0.13 |
| \(6.86\times10^{17}\) | 36.0 | 28.0 | 42.5 | 0.50 |
| \(2.0\times10^{18}\) | 61.4 | 31.9 | 63.7 | 0.91 |
| \(5.0\times10^{18}\) | 97.2 | 32.7 | 98.3 | 0.97 |

As the density rises, the upper mode changes from mainly ionic to mainly electronic. The two highest rows describe the parabolic model only: with the nonparabolic band of part (f) at 300 K, \(E_+\) is about 60 and 90 meV there instead of 63.7 and 98.3 meV.

## (f) Corrections for a real layer

**Estimate the effects of collisions, nonparabolicity and finite wave vector at 300 K. Use a rough mobility of 3000 cm²/Vs and a rough gap of 1.42 eV. For the wave vector, take backscattered light of wavelength 1064 nm and a rough refractive index of 3.5.**

**Collisions.** Add the force \(-m^*(\gamma/\hbar)\dot x\) to the electron equation, with a frequency-independent collision energy

\[
\gamma=\frac{\hbar e}{m^*\mu}=5.76\ \text{meV},
\]

where \(\mu\) is the dc mobility. The damping at the mode frequencies may differ from this dc estimate. The electron term in the permittivity becomes \(-\varepsilon_\infty E_p^2/[E(E+i\gamma)]\), and the mode equation becomes

\[
E(E+i\gamma)(E_L^2-E^2)=E_p^2(E_T^2-E^2).
\]

Its complex solutions at \(n_c\) have real parts 28.1 and 42.3 meV and full widths \(2|\operatorname{Im}E|\) of about 2.9 meV each.

For weak damping this width can be derived from the energy loss. Friction removes energy at the mean rate \(2(\gamma/\hbar)K_e\), where \(K_e\) is the mean electron kinetic energy. The total mode energy is twice its mean kinetic energy, so it decays at the rate \(f\gamma/\hbar\). The full width is therefore \(f\gamma\), which is \(\gamma/2=2.88\) meV here. The two modes remain resolved, since their separation is about five times the width.

**Nonparabolic band.** Let \(W\) be the band energy and \(w=\hbar^2k^2/(2m^*)\). A two-band estimate is \(W(1+\alpha W)=w\), with \(\alpha=(1-m^*/m_0)^2/E_g=0.613\ \text{eV}^{-1}\), where \(E_g\) is the gap. A uniform field accelerates the electron gas according to its mean inverse mass,

\[
\frac1{m_{\rm opt}}=\left\langle\frac{\nabla_k^2W}{3\hbar^2}\right\rangle .
\]

Now \(\nabla_k^2w=3\hbar^2/m^*\) and \(|\nabla_kw|^2=2\hbar^2w/m^*\). The chain rule gives

\[
\frac{m^*}{m_{\rm opt}}=\left\langle W'+\tfrac23wW''\right\rangle,\quad
W'=(1+4\alpha w)^{-1/2},\quad W''=-2\alpha(1+4\alpha w)^{-3/2},
\]

where primes denote derivatives with respect to \(w\). The average over the Fermi distribution at \(n_c\) and 300 K gives \(m_{\rm opt}=0.0736\,m_0\). At this fixed density the modes fall to 27.3 and 41.6 meV. The crossing moves up to \(7.6\times10^{17}\ \text{cm}^{-3}\), about 10% above the parabolic result.

**Finite wave vector.** Backscattering transfers \(q=4\pi n_r/\lambda=4.13\times10^5\ \text{cm}^{-1}\), where \(n_r\) is the refractive index and \(\lambda\) the wavelength. An electron with velocity component \(v_z\) along \(q\) experiences the shifted frequency \(\omega-qv_z\). Without collisions, and with the small recoil energy \(\hbar^2q^2/(2m^*)\approx1\) meV neglected, \(1/\omega^2\) in the electron response is replaced by

\[
\left\langle\frac1{(\omega-qv_z)^2}\right\rangle
\simeq\frac1{\omega^2}\left(1+\frac{3q^2\langle v_z^2\rangle}{\omega^2}\right)
\simeq\frac1{\omega^2-q^2\langle v^2\rangle}.
\]

The linear term vanishes by symmetry, and isotropy gives \(\langle v_z^2\rangle=\langle v^2\rangle/3\). With \(\beta=\hbar^2q^2\langle v^2\rangle\), the mode equation becomes

\[
(E^2-\beta)(E_L^2-E^2)=E_p^2(E_T^2-E^2).
\]

In the parabolic band the mean electron energy at 300 K is 49.3 meV, which gives \(\sqrt\beta=13.8\) meV. The modes rise to 29.5 and 43.7 meV. The expansion parameter \(\beta/E^2\), evaluated at the uncorrected energies, is 0.11 for the upper mode but 0.24 for the lower. The lower shift is therefore only an estimate. Keeping all orders in \(q\) in the collisionless response at 300 K gives 29.8 and 43.8 meV, with a Landau-damping width of about 0.15 meV for the lower mode.

**Reading the result for real GaAs.** The permittivities and phonon energy are close to those of GaAs. The mass \(0.067\,m_0\) is the low-temperature band-edge value. At 300 K it is nearer \(0.063\,m_0\), which lowers the parabolic crossing by 6% to about \(6.5\times10^{17}\ \text{cm}^{-3}\) and the nonparabolic one to about \(7.1\times10^{17}\ \text{cm}^{-3}\). A doping near \(7\times10^{17}\ \text{cm}^{-3}\) is attainable in n-type layers. Nonparabolicity raises the crossing density by about 10%. In light scattering, the finite wave vector lowers it: with the ions fixed, the plasmon energy becomes \(\sqrt{E_p^2+\beta}\), which equals \(E_L\) at a density lower by the fraction \(\beta/E_L^2\), about 15% if \(\beta\) keeps its value at \(n_c\). The finite wave vector also shifts the mode energies more than nonparabolicity does: by 1.2 to 1.5 meV in the leading-order estimate above, against 0.7 to 0.9 meV. Nonparabolicity lowers both modes and finite wave vector raises them. Each correction was calculated separately, so their combined effect has not been established. A sensible statement of the ideal-model result is a crossing near \(6.9\times10^{17}\ \text{cm}^{-3}\), with modes near 28 and 42.5 meV and corrections of order 1 meV under these conditions. The numerical output below gives most of these values to more digits.

## Calculated quantities

```
Electron mass: 0.067 m0
Electronic permittivity: 10.9
Static permittivity (added, rough): 12.9
Longitudinal phonon energy: 36.00 meV
Transverse phonon energy: 33.09 meV
Effective ion charge implied: 2.17 e
Crossing density: 6.864e+17 cm^-3
Density of equal shares, search: 6.864e+17 cm^-3
Coupling ratio sqrt(1-eps_inf/eps_s): 0.3937
Lower mode: 28.03 meV = 226.1 cm^-1
Upper mode: 42.50 meV = 342.8 cm^-1
Electron share, lower mode: 0.500
Electron share, upper mode: 0.500
Splitting at crossing: 14.47 meV
Least splitting: 14.17 meV
Density of least splitting: 5.800e+17 cm^-3
Density cm^-3, bare plasmon, lower, upper (meV), upper e-share:
  1.00e+17 13.74 12.47 36.46 0.028
  3.00e+17 23.80 20.84 37.79 0.133
  6.86e+17 36.00 28.03 42.50 0.500
  2.00e+18 61.45 31.95 63.65 0.909
  5.00e+18 97.16 32.70 98.32 0.974
Modes if static permittivity 12.7: 28.43, 42.24 meV
Modes if static permittivity 13.1: 27.66, 42.74 meV
Mobility (rough): 3000 cm^2/Vs
Collision energy gamma: 5.76 meV
Damped modes: 28.11, 42.30 meV
Full widths: 2.90, 2.86 meV
Temperature: 300 K, kT: 25.85 meV
Fermi energy at 0 K, parabolic: 42.4 meV
Chemical potential at 300 K, parabolic: 25.9 meV
Band gap (rough): 1.42 eV, alpha: 0.613 per eV
Optical mass, nonparabolic: 0.0736 m0
Crossing density, nonparabolic: 7.555e+17 cm^-3
Modes at n_c, nonparabolic: 27.34, 41.57 meV
Light: 1064 nm, refractive index 3.5
Wave vector in backscattering: 4.134e+05 cm^-1
Mean electron energy at 300 K: 49.3 meV
hbar*q*v_rms: 13.84 meV
Modes at this wave vector: 29.54, 43.71 meV
Expansion ratio (hbar q v_rms/E)^2: lower 0.244, upper 0.106
```
